# Discharge transient and energy dissipated in a breakdown spot

When a charged dielectric breaks down, the new conducting spot receives energy from two places: the capacitance across it and the supply behind the series resistor. This guide derives both contributions. At each **Predict** line, stop and commit to an answer before reading on.

## 1. The circuit and its premises

A source of constant voltage $V_0$ feeds a node through a series resistor $R_s$. Between this node and ground lies the dielectric. The premises are:

1. The total capacitance $C$ from node to ground is constant. It includes the dielectric and any wiring on the dielectric side of $R_s$.
2. Before breakdown the dielectric carries no current, and the node has settled.
3. At $t=0$ a breakdown spot appears at once as a constant resistance $R_b$ in parallel with $C$.
4. $R_s$ is constant, and the circuit has no inductance.

The node voltage is $V(t)$, measured from ground. The current through $R_s$ is counted positive towards the node, and the spot current is counted positive from node to ground. All of $V_0$, $R_s$, $R_b$ and $C$ are positive.

**Predict:** what is the node voltage just after the spot appears?

By premise 2 no current flows through $R_s$ before breakdown, so there is no voltage drop across it and $V=V_0$. A jump of $V$ at $t=0$ would require an infinite capacitor current. The resistors carry finite currents at finite voltages, so they cannot supply one. The voltage is therefore continuous:

$$V(0)=V_0 .$$

## 2. The equation of motion

Kirchhoff's current law says that the current arriving through $R_s$ divides between capacitor and spot:

$$\frac{V_0-V}{R_s}=C\frac{dV}{dt}+\frac{V}{R_b}. \tag{1}$$

**Predict:** at the first instant, which element supplies the spot current?

At $t=0$ the left side of (1) vanishes because $V=V_0$. The spot nevertheless carries $V_0/R_b$. The capacitor supplies this whole current, and its voltage starts to fall at the rate

$$\left.\frac{dV}{dt}\right|_{0}=-\frac{V_0}{R_bC}.$$

The series resistor does not enter this initial slope.

To find the final state, set $dV/dt=0$ in (1). The two resistors then form a voltage divider:

$$V_f=\frac{R_b}{R_s+R_b}\,V_0,\qquad \Delta V\equiv V_0-V_f=\frac{R_s}{R_s+R_b}\,V_0. \tag{2}$$

## 3. Solving for the transient

Collect the terms in $V$ in equation (1):

$$C\frac{dV}{dt}=\frac{V_0}{R_s}-\left(\frac1{R_s}+\frac1{R_b}\right)V.$$

**Predict:** do the resistors act on the time constant in series or in parallel?

The coefficient of $V$ is a sum of conductances, so they act in parallel. Define

$$\tau=C\,\frac{R_sR_b}{R_s+R_b}. \tag{3}$$

Dividing by $C$ and using $V_0/R_s=V_f(1/R_s+1/R_b)$, which follows from (2), gives

$$\frac{dV}{dt}=-\frac{V-V_f}{\tau}.$$

Let $y=V-V_f$. Since $V_f$ is constant, $dy/dt=-y/\tau$, and hence

$$\frac{d}{dt}\left(y\,e^{t/\tau}\right)=\left(\frac{dy}{dt}+\frac{y}{\tau}\right)e^{t/\tau}=0.$$

The product $y\,e^{t/\tau}$ keeps its initial value $V_0-V_f=\Delta V$. Therefore

$$V(t)=V_f+\Delta V\,e^{-t/\tau},\qquad t\ge0. \tag{4}$$

The slope of (4) at $t=0$ is $-\Delta V/\tau$. Inserting (2) and (3) turns this into $-V_0/(R_bC)$, in agreement with the slope found from the current balance.

## 4. Energy delivered to the spot

The spot is a resistor, so it dissipates the power $P(t)=V(t)^2/R_b$. Squaring (4) gives

$$P(t)=\frac{1}{R_b}\left(V_f^2+2V_f\,\Delta V\,e^{-t/\tau}+\Delta V^2e^{-2t/\tau}\right).$$

**Predict:** does the total energy approach a finite value at long times?

The first term does not decay. With the source left on, the energy grows without limit because $V_f>0$. Integrating term by term from 0 to $t$ yields

$$E(t)=\frac{V_f^2}{R_b}t+\frac{\tau}{R_b}\left[2V_f\,\Delta V\left(1-e^{-t/\tau}\right)+\frac{\Delta V^2}{2}\left(1-e^{-2t/\tau}\right)\right]. \tag{5}$$

The second exponential decays twice as fast as the first, which produces the factor $1/2$ in the last term.

Define the steady power $P_f=V_f^2/R_b$ and the **excess energy** as the part left after the steady contribution has been subtracted:

$$E_{\rm ex}=\int_0^\infty\left[P(t)-P_f\right]dt.$$

Both exponentials in (5) vanish as $t\to\infty$, so

$$\boxed{E_{\rm ex}=\frac{\tau}{R_b}\left(2V_f\,\Delta V+\frac{\Delta V^2}{2}\right)} \tag{6}$$

The cross term $2V_f\,\Delta V$ arises because power is quadratic in voltage. Squaring the decaying part of $V$ by itself would miss it.

## 5. One ratio controls the excess

Let $r=R_b/R_s$. Equations (2) and (3) become

$$V_f=\frac{r}{1+r}V_0,\qquad \Delta V=\frac{1}{1+r}V_0,\qquad \frac{\tau}{R_b}=\frac{C}{1+r}.$$

Insert these into (6):

$$E_{\rm ex}=\frac{C}{1+r}\,\frac{V_0^2}{(1+r)^2}\left(2r+\frac12\right).$$

Taking out the initially stored energy $CV_0^2/2$ leaves

$$E_{\rm ex}=\frac{CV_0^2}{2}\,g(r),\qquad g(r)=\frac{1+4r}{(1+r)^3}. \tag{7}$$

For $R_s\gg R_b$, meaning $r\to0$ at fixed $C$ and $V_0$, we have $g\to1$ and

$$E_{\rm ex}\to\frac{CV_0^2}{2}.$$

In this limit the excess equals the energy stored before breakdown.

**Predict:** as $r$ increases from zero, does the excess first rise or fall?

Differentiate $g$:

$$g'(r)=\frac{4(1+r)-3(1+4r)}{(1+r)^4}=\frac{1-8r}{(1+r)^4}.$$

The derivative is positive for $r<1/8$ and negative for $r>1/8$. The excess first rises, and its greatest value at fixed $C$ and $V_0$ occurs at $r=1/8$:

$$g_{\max}=\frac{3/2}{(9/8)^3}.$$

This maximum is 1.053. The excess energy can therefore be larger than the energy initially stored in the capacitor.

To locate the whole range where this happens, compare numerator and denominator:

$$(1+4r)-(1+r)^3=r\left(1-3r-r^2\right).$$

For positive $r$ the right side is positive when $r<(\sqrt{13}-3)/2$, that is, below 0.303. In that range $E_{\rm ex}>CV_0^2/2$.

## 6. Where does the extra energy come from?

**Predict:** if the excess is larger than the stored energy, which element supplies the difference?

Multiply the current balance (1) by $V$ and rearrange:

$$\frac{V^2}{R_b}=\frac{V(V_0-V)}{R_s}-\frac{d}{dt}\left(\frac{CV^2}{2}\right). \tag{8}$$

The first term on the right is the power that reaches the node through $R_s$. The second is the power released by the capacitor.

In the steady state, (8) reads $V_f^2/R_b=V_f\,\Delta V/R_s$. Subtract this from (8) and integrate over all positive times. The excess splits into two parts,

$$E_{\rm ex}=E_C+E_{\rm in}.$$

The capacitor part is the drop in its stored energy:

$$E_C=\frac C2\left(V_0^2-V_f^2\right)=\frac{CV_0^2}{2}\,\frac{1+2r}{(1+r)^2}.$$

For the supply part, use $V_0-V=\Delta V(1-e^{-t/\tau})$. The power through $R_s$, less its steady value, is

$$\frac{V(V_0-V)-V_f\,\Delta V}{R_s}=\frac{\Delta V}{R_s}\left[(\Delta V-V_f)e^{-t/\tau}-\Delta V\,e^{-2t/\tau}\right].$$

Its integral is

$$E_{\rm in}=\frac{\tau\,\Delta V}{R_s}\left(\frac{\Delta V}{2}-V_f\right)=\frac{CV_0^2}{2}\,\frac{r(1-2r)}{(1+r)^3}.$$

The last form uses $\tau/R_s=Cr/(1+r)$. Adding the two parts over the common denominator gives

$$(1+2r)(1+r)+r(1-2r)=1+4r,$$

which reproduces (7).

The sign of $E_{\rm in}$ answers the question. For $r<1/2$ it is positive: over the transient, the supply branch delivers more energy to the node than it would have delivered at its steady rate. This contribution, added to the capacitor's release, can lift the excess above $CV_0^2/2$. For $r>1/2$ the supply contribution is negative.

## 7. A ceiling on the steady power

**Predict:** at fixed $V_0$ and $R_s$, does a lower spot resistance lead to a higher steady power?

From (2),

$$P_f=\frac{V_f^2}{R_b}=\frac{V_0^2R_b}{(R_s+R_b)^2}.$$

This expression tends to zero both for $R_b\to0$ and for $R_b\to\infty$, so a maximum lies between. Subtracting $P_f$ from the candidate $V_0^2/(4R_s)$ identifies it:

$$\frac{V_0^2}{4R_s}-P_f=\frac{V_0^2\,(R_s-R_b)^2}{4R_s(R_s+R_b)^2}\ge0.$$

Hence

$$\boxed{P_f\le\frac{V_0^2}{4R_s}} \tag{9}$$

with equality at $R_b=R_s$. Lowering $R_b$ raises the steady power while $R_b>R_s$ and reduces it once $R_b<R_s$.

The initial power behaves differently. It is $V_0^2/R_b$, and the series resistor does not limit it.

## 8. Transient against steady heating

How long must the steady power act to deliver as much energy as the excess? Call this time $t_x=E_{\rm ex}/P_f$. Dividing (6) by $V_f^2/R_b$ and using $\Delta V/V_f=R_s/R_b$ gives

$$t_x=\tau\left[2\frac{R_s}{R_b}+\frac12\left(\frac{R_s}{R_b}\right)^2\right]. \tag{10}$$

**Predict:** can the total energy be bounded without knowing $R_b$?

It can. In (5), each factor containing an exponential is less than 1, so $E(t)\le P_ft+E_{\rm ex}$. Apply (9) to the first term and the maximum of $g$ to the second:

$$E(t)\le\frac{V_0^2}{4R_s}\,t+g_{\max}\frac{CV_0^2}{2}. \tag{11}$$

This bound holds for every constant positive $R_b$ under the premises of Section 1. The two maxima occur at different values of $r$, so the right side is an upper bound that no single $R_b$ reaches.

## 9. Numerical illustration: a model SiON antifuse

A model SiON antifuse is programmed through $R_s$ = 2000 Ω. The remaining parameters are assumed:

- supply voltage $V_0$ = 5 V
- node capacitance $C$ = 50 fF
- spot resistance $R_b$ = 500 Ω
- time for which the source stays on after breakdown, $t_p$ = 1000 ns

**Predict:** is the excess energy above or below $CV_0^2/2$ here?

The resistance ratio is $r$ = 0.250. It lies below the crossing at 0.303, so the excess must be above the stored energy. The formulas give:

| Quantity | Source | Value |
|---|---|---|
| Final voltage $V_f$ | (2) | 1.00 V |
| Voltage drop $\Delta V$ | (2) | 4.00 V |
| Time constant $\tau$ | (3) | 20.0 ps |
| Initial spot power $V_0^2/R_b$ | Section 7 | 50.0 mW |
| Steady spot power $P_f$ | Section 7 | 2.00 mW |
| Ceiling on steady power | (9) | 3.12 mW |
| Initially stored energy $CV_0^2/2$ | Section 5 | 0.6250 pJ |
| Excess energy $E_{\rm ex}$ | (6) | 0.6400 pJ |
| Equal-energy time $t_x$ | (10) | 320 ps |

The ratio of excess to stored energy is 1.024. In units of the stored energy, the capacitor contributes 0.9600 and the supply branch 0.06400 to this ratio.

**Predict:** which part dominates the energy deposited by the end of the pulse?

The pulse lasts longer than $t_x$, so the steady part is the larger. Equation (5) gives a total of 2.00 nJ, of which the excess forms the fraction 3.2 × 10⁻⁴. The bound (11), which needs no value of $R_b$, is 3.13 nJ.

In this model, halving the pulse length therefore nearly halves the deposited energy, whereas halving $C$ at fixed resistances removes less than one thousandth of it.